# Two-level Kotani–Toyozawa model: screened and unscreened core lines

**System.** La 3d photoemission from a model lanthanum oxide gate dielectric. A core hole on La pulls down the 4f level, and charge transferred from the oxygen ligands can screen the hole.

## 1. Premises and conventions

1. The valence system has two orthonormal configurations:
   - $|0\rangle$: La 4f empty, ligand orbitals filled;
   - $|1\rangle$: one electron moved from the ligands into La 4f.
2. With the core level filled, $|0\rangle$ has energy $0$ and $|1\rangle$ has energy $\Delta>0$. The hopping element is $V=\langle 0|H_i|1\rangle$. The phase of $|1\rangle$ is chosen so that $V$ is real and positive.
3. A core hole adds $\varepsilon_c$ to both configurations and attracts the 4f electron with energy $-U$, where $U>0$. It leaves $V$ unchanged.
4. The system starts in the ground state of $H_i$.
5. The photoelectron leaves without interacting with the system left behind (sudden approximation). Its dipole matrix element and density of states are the same for both lines.
6. One spin–orbit component of the 3d level is treated, without multiplet splitting.

In the basis $(|0\rangle,|1\rangle)$ the Hamiltonians before and after core ionisation are

$$
H_i=\begin{pmatrix}0&V\\V&\Delta\end{pmatrix},\qquad
H_f=\varepsilon_c+\begin{pmatrix}0&V\\V&\Delta-U\end{pmatrix}.
$$

"Upper" and "lower" refer to the energy of the final state. Binding energy is $E_B=\hbar\omega-E_k$, with $E_k$ the kinetic energy outside the solid, measured from the vacuum level.

## 2. Diagonalisation

Both matrices have the form

$$
h(d)=\begin{pmatrix}0&V\\V&d\end{pmatrix},\qquad \rho=\sqrt{d^2+4|V|^2}.
$$

The characteristic equation $\lambda^2-d\lambda-V^2=0$ gives $\lambda_\pm=(d\pm\rho)/2$.

Define $\varphi$ by

$$
\cos2\varphi=\frac d\rho,\qquad \sin2\varphi=\frac{2|V|}\rho,\qquad 0<\varphi<\frac\pi2 .
$$

The squares add to 1 and the sine is positive, so $\varphi$ exists and is unique. The half-angle formulas give

$$
\tan\varphi=\frac{1-\cos2\varphi}{\sin2\varphi}=\frac{\rho-d}{2|V|},\qquad
\cot\varphi=\frac{1+\cos2\varphi}{\sin2\varphi}=\frac{\rho+d}{2|V|}.
$$

Hence $\lambda_-=-V\tan\varphi$ and $\lambda_+=V\cot\varphi$. The first row of $(h-\lambda)v=0$ reads $Vv_1=\lambda v_0$, which fixes the normalised eigenvectors:

$$
v_-=\begin{pmatrix}\cos\varphi\\-\sin\varphi\end{pmatrix},\qquad
v_+=\begin{pmatrix}\sin\varphi\\\cos\varphi\end{pmatrix}.
$$

The second row is then satisfied too, because $\det(h-\lambda)=0$ and $V\neq0$ make the rows proportional.

**Before ionisation**, $d=\Delta$. Call the angle $\theta$ and the root $R=\sqrt{\Delta^2+4|V|^2}$:

$$
\tan2\theta=\frac{2|V|}{\Delta},\qquad
|g\rangle=\cos\theta\,|0\rangle-\sin\theta\,|1\rangle,\qquad E_g=\frac{\Delta-R}{2}.
$$

**After ionisation**, $d=\Delta-U$. Call the angle $\theta'$ and the root $R'=\sqrt{(\Delta-U)^2+4|V|^2}$. For $U\neq\Delta$,

$$
\tan2\theta'=\frac{2|V|}{\Delta-U},
$$

and for $U=\Delta$, $\theta'=\pi/4$. The final states are

$$
|-\rangle=\cos\theta'|0\rangle-\sin\theta'|1\rangle,\qquad
|+\rangle=\sin\theta'|0\rangle+\cos\theta'|1\rangle,
$$

$$
E_\pm=\varepsilon_c+\frac{\Delta-U\pm R'}{2}.
$$

**Branch.** For $U>\Delta$ the tangent is negative and $2\theta'$ lies between $\pi/2$ and $\pi$. The principal arctangent would give $\theta'-\pi/2$ instead of $\theta'$. Since $\tan^2(x-\pi/2)=1/\tan^2x$, that choice would invert the intensity ratio found below.

## 3. Line positions

Energy conservation, $\hbar\omega+E_g=E_k+E_\pm$, gives

$$
E_B^\pm=E_\pm-E_g=\varepsilon_c+\frac{R-U\pm R'}{2}.
$$

The splitting is therefore

$$
\boxed{E_B^+-E_B^-=R'=\sqrt{(\Delta-U)^2+4|V|^2}}
$$

The upper final state appears at higher binding energy, that is, at lower kinetic energy.

## 4. Line intensities

The part of the dipole operator that ionises the core is $\sum_k M_k a_k^\dagger c$, where $c$ removes the core electron and $a_k^\dagger$ creates the photoelectron. By premise 5 the final state is a product of photoelectron and ion. Both configurations hold the same number of valence electrons, so moving $c$ past them gives a common sign. The matrix element is thus, up to that sign, $M_k\langle\pm|g\rangle$.

Fermi's golden rule then gives

$$
I(E_k)\propto\sum_{j=\pm}|\langle j|g\rangle|^2\,\delta(\hbar\omega+E_g-E_k-E_j),
$$

with the common factors dropped by premise 5. The overlaps are

$$
\langle-|g\rangle=\cos\theta'\cos\theta+\sin\theta'\sin\theta=\cos(\theta'-\theta),
$$

$$
\langle+|g\rangle=\sin\theta'\cos\theta-\cos\theta'\sin\theta=\sin(\theta'-\theta).
$$

The normalised weights are $w_-=\cos^2(\theta'-\theta)$ and $w_+=\sin^2(\theta'-\theta)$, so

$$
\boxed{\frac{I_+}{I_-}=\tan^2(\theta'-\theta)}
$$

## 5. Form without angles

Let $\delta=\theta'-\theta$. The addition theorems give

$$
\cos2\delta=\frac{\Delta(\Delta-U)+4|V|^2}{RR'},
$$

$$
\sin2\delta=\frac{2|V|\Delta-2|V|(\Delta-U)}{RR'}=\frac{2UV}{RR'}.
$$

Both angles lie between $0$ and $\pi/2$, so $-\pi<2\delta<\pi$. Since $\sin2\delta>0$, it follows that $0<\delta<\pi/2$. With $\tan\delta=(1-\cos2\delta)/\sin2\delta$,

$$
\frac{I_+}{I_-}=\left[\frac{RR'-\Delta(\Delta-U)-4|V|^2}{2UV}\right]^2 .
$$

This form needs no choice of branch.

## 6. Consequences

**Which line is screened?** Call a line screened if its final state has more than half its weight in $|1\rangle$. For the lower line this weight is

$$
\sin^2\theta'=\frac12\left(1-\frac{\Delta-U}{R'}\right).
$$

It exceeds $1/2$ when $U>\Delta$: the lower line is then the screened one. For $U<\Delta$ the upper line is.

**Which line is stronger?** The upper line is stronger when $\cos2\delta<0$, that is, when

$$
\Delta(U-\Delta)>4|V|^2 .
$$

**Weak hopping.** Let $V\to0$ at fixed $\Delta\neq U$. To order $V^2$,

$$
RR'=\Delta|\Delta-U|+2|V|^2\left(\frac{|\Delta-U|}{\Delta}+\frac{\Delta}{|\Delta-U|}\right).
$$

- For $U<\Delta$, inserting this in $\tan\delta$ gives $\tan\delta\to UV/[\Delta(\Delta-U)]$. The upper, screened line vanishes.
- For $U>\Delta$, inserting it in $\cot\delta=(1+\cos2\delta)/\sin2\delta$ gives $\cot\delta\to UV/[\Delta(U-\Delta)]$. The lower, screened line vanishes.

In both cases the screened line loses its intensity, because the ground state tends to $|0\rangle$.

**Centroid.** Completeness of the final states gives

$$
w_+E_B^++w_-E_B^-=\langle g|H_f-H_i|g\rangle=\varepsilon_c-U\sin^2\theta ,
$$

since $H_f-H_i=\varepsilon_c-U|1\rangle\langle1|$. The mean binding energy thus measures the 4f occupation $\sin^2\theta$ before ionisation, if $U$ and $\varepsilon_c$ are known.

## 7. Numerical illustration

For the model oxide take the assumed parameters $\Delta=$ 11 eV, $U=$ 12 eV and $V=$ 2 eV.

| Quantity | Value |
|---|---|
| $R$ | 11.7 eV |
| Splitting $R'$ | 4.12 eV |
| $\theta$ | 9.99° |
| $\theta'$ | 52.0° |
| Initial 4f occupation $\sin^2\theta$ | 0.0301 |
| Weight of $\lvert1\rangle$ in lower final state | 0.621 |
| $E_B^--\varepsilon_c$ | −2.21 eV |
| $E_B^+-\varepsilon_c$ | 1.91 eV |
| $w_-$ | 0.552 |
| $w_+$ | 0.448 |
| $I_+/I_-$ | 0.812 |

Here $U>\Delta$, so the lower line is the screened one. In the criterion for the stronger line, the hopping term is 16.0 eV² and exceeds $\Delta(U-\Delta)=$ 11.0 eV², so the screened line is the stronger.

The principal arctangent for $\theta'$ would have given a ratio of 1.23, with the two intensities exchanged. The centroid lies at −0.361 eV relative to $\varepsilon_c$, equal to $-U\sin^2\theta$.